\section{Acoustic surface plasmon of a screened surface band}

A partly filled surface band is a two-dimensional electron gas next to a metal. The metal screens the long-range part of the repulsion between the electrons of the band, and this changes the law that connects the frequency of their collective oscillation with its wavevector. The problems below derive the screened interaction, the response of the band, the velocity of the mode and its weight in the loss spectrum.

\paragraph{Conventions and premises.} SI units are used unless atomic units are named. The charge of the electron is $-e$. The surface is the plane $z=0$, the vacuum fills $z>0$, and $\mathbf q$ is a wavevector parallel to the surface with $q=|\mathbf q|>0$. Potentials are written as potential energies of an electron and vary as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ with $\omega>0$. The band is parabolic and isotropic with mass $m$, it is spin-degenerate, and the temperature is zero. Its Fermi wavevector is $k_F$, its Fermi velocity $v_F=\hbar k_F/m$, its occupied width $\varepsilon_F=\hbar^2k_F^2/2m$, its density per area $n=k_F^2/2\pi$, and its density of states per area
\begin{equation}
D=\frac{m}{\pi\hbar^2},\qquad \frac{Dv_F^2}{2}=\frac{n}{m}.
\label{eq:dos}
\end{equation}
All states of the band share one normalised density profile $\rho(z)$ across the surface. The bulk acts as an ideal conductor that follows the field without delay, and retardation is left out.

\subsection*{Problem 1: The interaction above a screening plane}

(a) Find the interaction $W(z,z';q)$ of two electrons at heights $z,z'>0$ above the conductor. (b) Find its limit for $q\to0$. (c) Average it over the profile $\rho(z)=2\kappa e^{-2\kappa z}$, $z>0$.

\paragraph{Solution.} (a) Poisson's equation for the potential energy reads
\begin{equation}
\left(\frac{\partial^2}{\partial z^2}-q^2\right)W=-\frac{e^2}{\varepsilon_0}\,\delta(z-z'),
\end{equation}
with $W=0$ at $z=0$ and $W\to0$ for $z\to\infty$. Without the plane the solution is $(e^2/2\varepsilon_0q)\,e^{-q|z-z'|}$, whose slope jumps by $-e^2/\varepsilon_0$ at $z=z'$. An image of opposite sign at $-z'$ satisfies the boundary condition:
\begin{equation}
W(z,z';q)=\frac{e^2}{2\varepsilon_0q}\left[e^{-q|z-z'|}-e^{-q(z+z')}\right].
\label{eq:W}
\end{equation}

(b) To first order in $q$ the bracket equals $q(z+z'-|z-z'|)=2q\min(z,z')$. Hence
\begin{equation}
\lim_{q\to0}W(z,z';q)=\frac{e^2}{\varepsilon_0}\min(z,z').
\end{equation}
The divergence $1/q$ has cancelled. For a thin sheet at height $d$ the limit is $e^2d/\varepsilon_0$, which is $4\pi d$ in atomic units.

(c) Treat $z$ and $z'$ as independent random heights with density $\rho$. Their distance $|z-z'|$ then has the same exponential density, so that
\begin{equation}
\left\langle e^{-q|z-z'|}\right\rangle=\frac{2\kappa}{2\kappa+q},\qquad
\left\langle e^{-q(z+z')}\right\rangle=\left(\frac{2\kappa}{2\kappa+q}\right)^2 .
\end{equation}
The difference of the two is $2\kappa q/(2\kappa+q)^2$. The averaged interaction is therefore
\begin{equation}
\overline W(q)=\frac{I}{(1+q/2\kappa)^2},\qquad I=\frac{e^2}{4\varepsilon_0\kappa}.
\label{eq:I}
\end{equation}
For $q\ll2\kappa$ the electrons of the band repel each other with the constant $I$, an energy times an area.

\subsection*{Problem 2: The density response of the band}

The density response function $\chi_0(q,\omega)$ of independent electrons gives the density per area that a potential energy induces. Evaluate it for frequencies above all electron--hole pair excitations of wavevector $q$, and take the limit $q\to0$ at fixed $\omega/q$.

\paragraph{Solution.} First-order perturbation theory gives, with occupations $f_{\mathbf k}$ and a factor 2 for spin,
\begin{equation}
\chi_0=2\int\!\frac{d^2k}{(2\pi)^2}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\hbar\omega+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}} .
\end{equation}
In the term with $f_{\mathbf k+\mathbf q}$ the integration variable is shifted by $\mathbf q$. With $E_q=\hbar^2q^2/2m$ this yields
\begin{equation}
\chi_0=2\int\!\frac{d^2k}{(2\pi)^2}\,f_{\mathbf k}\,
\frac{2E_q}{(\hbar\omega-\hbar^2\mathbf k\cdot\mathbf q/m)^2-E_q^2}.
\end{equation}
Now introduce the dimensionless variables
\begin{equation}
s=\frac{\omega}{v_Fq},\qquad p=\frac{q}{k_F},\qquad x=\frac{k}{k_F}.
\end{equation}
Since $\hbar v_Fq=2\varepsilon_Fp$ and $E_q=\varepsilon_Fp^2$, the response becomes $\chi_0=D\,\Pi$ with
\begin{equation}
\Pi(s,p)=\frac1{2\pi}\int_0^1\!x\,dx\int_0^{2\pi}\!\frac{d\theta}{(s-x\cos\theta)^2-p^2/4}.
\label{eq:Piint}
\end{equation}
The largest pair energy at wavevector $q$ is $\hbar v_Fq+E_q$, which corresponds to $s=1+p/2$. Above this edge the denominator stays positive. Partial fractions give
\begin{equation}
\frac1{y^2-p^2/4}=\frac1p\left[\frac1{y-p/2}-\frac1{y+p/2}\right],
\end{equation}
and for $a>1$ the remaining integrals are
\begin{equation}
\int_0^{2\pi}\!\frac{d\theta}{a-x\cos\theta}=\frac{2\pi}{\sqrt{a^2-x^2}},\qquad
\int_0^1\!\frac{x\,dx}{\sqrt{a^2-x^2}}=a-\sqrt{a^2-1}.
\end{equation}
With $a=s\mp p/2$ the result for $s>1+p/2$ is
\begin{equation}
\Pi(s,p)=\frac{\sqrt{(s+p/2)^2-1}-\sqrt{(s-p/2)^2-1}}{p}-1 .
\label{eq:Pi}
\end{equation}
For $p\to0$ the quotient turns into the derivative of $\sqrt{s^2-1}$:
\begin{equation}
\Pi(s,0)=\frac{s}{\sqrt{s^2-1}}-1,\qquad s>1 .
\label{eq:Pi0}
\end{equation}

\subsection*{Problem 3: The velocity of the collective mode}

Derive the condition for a free oscillation in the random-phase approximation (RPA), and solve it for $q\to0$.

\paragraph{Solution.} The induced density has the form $\rho(z)N$, where $N$ is a density per area. A potential energy $U(z)$ acts on the band through its average $\langle U\rangle=\int\rho\,U\,dz$. In the RPA the electrons respond independently to the sum of the external potential and the potential of the induced density, whose average is $\overline W N$. Thus $N=\chi_0(\langle U_{\rm ext}\rangle+\overline WN)$, and
\begin{equation}
N=\chi\,\langle U_{\rm ext}\rangle,\qquad \chi=\frac{\chi_0}{1-\overline W\chi_0}.
\label{eq:rpa}
\end{equation}
An oscillation without external potential requires $\overline W\chi_0=1$. For $q\to0$ the strength of the interaction is measured by the number
\begin{equation}
g=DI>0,
\end{equation}
and Eq.~\eqref{eq:Pi0} turns the condition into
\begin{equation}
\frac{s}{\sqrt{s^2-1}}=\frac{1+g}{g}.
\label{eq:cond}
\end{equation}
The left side falls steadily from infinity to 1 as $s$ runs from 1 to infinity, while the right side exceeds 1. There is one solution for each $g>0$. Both sides are positive, so squaring adds no solution with $s>1$, and $s^2[(1+g)^2-g^2]=(1+g)^2$. The mode is acoustic:
\begin{equation}
\omega=\alpha v_Fq,\qquad
\alpha=\frac{1+g}{\sqrt{1+2g}}=\sqrt{1+\frac{g^2}{1+2g}}>1 .
\label{eq:alpha}
\end{equation}
In atomic units whose unit of mass is the band mass, $\hbar=m=e^2/4\pi\varepsilon_0=1$, the density of states is $D=1/\pi$. Then $g=I/\pi$, and
\begin{equation}
\alpha=\sqrt{1+\frac{I^2}{\pi(\pi+2I)}} .
\label{eq:alphaau}
\end{equation}
Two limits show what carries the wave. For $g\to0$ the excess $\alpha-1$ tends to $g^2/2$, and the mode approaches the edge of the pair excitations. For $g\to\infty$ the factor tends to $\sqrt{g/2}$, and Eq.~\eqref{eq:dos} gives $\omega^2\to(nI/m)\,q^2$. In this second limit the restoring force comes from the repulsion $I$, and for a given density the Fermi velocity drops out.

\subsection*{Problem 4: Finite wavevector and the end of the mode}

Solve $\overline W\chi_0=1$ at finite $q$ with the response \eqref{eq:Pi}, and find the wavevector at which the mode meets the pair excitations.

\paragraph{Solution.} Let $g_q=D\overline W(q)$ and $G=1+1/g_q$. Denote the two roots in Eq.~\eqref{eq:Pi} by $A=\sqrt{(s+p/2)^2-1}$ and $B=\sqrt{(s-p/2)^2-1}$. The condition $g_q\Pi=1$ reads $A-B=pG$, while the definitions give $A^2-B^2=2sp$. Division yields $A+B=2s/G$, hence $A=s/G+pG/2$. Squaring this and inserting the definition of $A$ leads to
\begin{equation}
s^2\left(1-\frac1{G^2}\right)=1+\frac{p^2}{4}\,(G^2-1).
\end{equation}
Solved for the frequency, this is
\begin{equation}
\omega^2=v_F^2q^2\left[\frac{(1+g_q)^2}{1+2g_q}+\left(\frac{q}{2k_F}\,\frac{1+g_q}{g_q}\right)^2\right].
\label{eq:full}
\end{equation}
The first term is the square of Eq.~\eqref{eq:alpha} with $g_q$ in place of $g$.

The derivation assumed $s>1+p/2$. In this range $\Pi$ decreases with $s$, because $a/\sqrt{a^2-1}$ decreases with $a$. It starts at the edge value $\sqrt{1+2/p}-1$ and tends to zero. A solution exists if $g_q$ times the edge value exceeds 1, which means
\begin{equation}
\frac{q}{k_F}<\frac{2g_q^2}{1+2g_q}.
\label{eq:qc}
\end{equation}
For a constant interaction the right side equals $2(\alpha^2-1)$. A mode that is barely faster than the Fermi velocity therefore ends at a wavevector much smaller than $k_F$.

\subsection*{Problem 5: Removing the screen}

Find the dispersion for $q\to0$ when the same band, taken as a thin sheet, has no conductor beside it.

\paragraph{Solution.} Without the image term, Eq.~\eqref{eq:W} gives $\overline W=e^2/2\varepsilon_0q$ for a thin sheet. Now $g_q=De^2/2\varepsilon_0q$ grows without bound as $q\to0$. The first term in the bracket of Eq.~\eqref{eq:full} approaches $g_q/2$, and the second vanishes. With Eq.~\eqref{eq:dos},
\begin{equation}
\omega^2\to v_F^2q^2\,\frac{g_q}{2}=\frac{ne^2}{2\varepsilon_0m}\,q .
\label{eq:sqrt}
\end{equation}
The free two-dimensional gas has $\omega\propto\sqrt q$, and its phase velocity $\omega/q$ diverges for $q\to0$. The screening plane replaces the factor $1/q$ of the interaction by a constant, and this turns the square-root law into the linear law \eqref{eq:alpha}.

\subsection*{Problem 6: The weight of the mode in the loss spectrum}

An external potential that couples to the band loses energy in proportion to $-\omega\,\mathrm{Im}\,\chi$. For $q\to0$, find the share of the integral of $-\omega\,\mathrm{Im}\,\chi$ over positive frequencies that belongs to the acoustic mode.

\paragraph{Solution.} In the variable $s$ the response is $\chi/D=\Pi/(1-g\Pi)$ with $\Pi=\Pi(s,0)$. By Eq.~\eqref{eq:cond} its poles lie at $s=\pm\alpha$ on the real axis, so the retarded function is analytic in the upper half-plane and obeys the Kramers--Kronig relations. For large $s$ they give
\begin{equation}
\frac{\chi}{D}\to\frac{2}{\pi s^2}\,M,\qquad M=-\int_0^\infty s\,\mathrm{Im}\frac{\chi}{D}\,ds .
\end{equation}
Expansion of Eq.~\eqref{eq:Pi0} gives $\chi/D\to1/2s^2$ for each $g$, hence $M=\pi/4$.

Near the pole $\Pi=1/g$, and the slope of $\Pi$ is $-(\alpha^2-1)^{-3/2}$. Therefore
\begin{equation}
\frac{\chi}{D}\simeq\frac{Z}{s-\alpha},\qquad
Z=\frac{(\alpha^2-1)^{3/2}}{g^2}=\frac{g}{(1+2g)^{3/2}} .
\end{equation}
The retarded pole contributes $\pi Z\,\delta(s-\alpha)$ to $-\mathrm{Im}\,\chi/D$, and so $\pi\alpha Z$ to $M$. The share of the mode is
\begin{equation}
S=4\alpha Z=\frac{4g(1+g)}{(1+2g)^2}=1-\frac1{(1+2g)^2}.
\label{eq:share}
\end{equation}
The rest, $1/(1+2g)^2$, belongs to the electron--hole pairs at $s<1$. Even where $\alpha$ is close to 1, the mode can carry a large share, because $S$ starts linearly in $g$ while $\alpha-1$ starts quadratically.

\subsection*{Problem 7: A model of the Au(111) surface state}

Apply the results to a model of the surface band on Au(111). Take the compiled work function of this face, 5.33 eV (Patra 2017). Assume a band mass of 0.25 $m_e$, where $m_e$ is the free-electron mass, and an occupied width $\varepsilon_F$ of 0.5 eV. Assume further that the density of the band lies outside the screening plane and decays there as in a flat vacuum potential, with the decay constant of the state at the bottom of the band. Find $\alpha$, the velocity, the share $S$ and the loss energies at wavevectors of 0.005, 0.01 and 0.02 $\mathrm{\AA^{-1}}$.

\paragraph{Solution.} The bottom of the band lies $\Phi+\varepsilon_F$ below the vacuum level, where $\Phi$ is the work function. At this point the parallel wavevector is zero, and the wave function decays as $e^{-\kappa z}$ with
\begin{equation}
\kappa=\frac{\sqrt{2m_e(\Phi+\varepsilon_F)}}{\hbar}.
\end{equation}
This gives $\kappa=$ 1.24 $\mathrm{\AA^{-1}}$. The density decays as $e^{-2\kappa z}$, which is the profile of Problem 1. Equation~\eqref{eq:I} yields $I=$ 0.366 eV\,nm$^2$, and with the density of states of the band
\begin{equation}
g=DI=\frac{m}{\pi\hbar^2}\,\frac{e^2}{4\varepsilon_0\kappa},
\end{equation}
which is 0.382. In the units of Eq.~\eqref{eq:alphaau} the interaction is $\pi g=$ 1.20. Both forms of the result give
\begin{equation}
\alpha=\frac{1+g}{\sqrt{1+2g}}
\end{equation}
equal to 1.041. The Fermi wavevector is 0.181 $\mathrm{\AA^{-1}}$ and the Fermi velocity 839 km/s, so the acoustic surface plasmon of the model travels at 873 km/s.

The mode is faster than the fastest electrons of the band by 4.1 per cent. It nevertheless carries the share $S=$ 0.679 of the integrated loss for $q\to0$, by Eq.~\eqref{eq:share}.

The loss energies follow from the linear law \eqref{eq:alpha} and from the full dispersion \eqref{eq:full} with the interaction \eqref{eq:I}. The last column shows the square-root law \eqref{eq:sqrt} for the same band without the screen.

\begin{center}
\begin{tabular}{cccc}
\hline
$q$ ($\mathrm{\AA^{-1}}$) & linear law (meV) & full dispersion (meV) & no screen (meV)\\
\hline
0.005 & 28.7 & 28.7 & 268\\
0.01 & 57.4 & 57.7 & 379\\
0.02 & 115 & 117 & 537\\
\hline
\end{tabular}
\end{center}

In all three rows the linear law agrees with the full dispersion to better than 3 per cent. The mode ends where the two sides of Eq.~\eqref{eq:qc} become equal, at $q=$ 0.0289 $\mathrm{\AA^{-1}}$, and the wavevectors of the table lie below this value.

The dependence of $\alpha$ on the assumed parameters follows from the logarithmic derivative
\begin{equation}
\frac{d\ln\alpha}{d\ln g}=\frac{g^2}{(1+g)(1+2g)},
\end{equation}
which is 0.060 here. A change of $g$ by 1 per cent thus changes $\alpha$ by about 0.060 per cent. The velocity $\alpha v_F$ is more sensitive to the band itself, since $v_F=\sqrt{2\varepsilon_F/m}$ changes by half a per cent when $\varepsilon_F$ or $m$ changes by 1 per cent.